# Does a Dingle-plot slope give the microscopic quantum lifetime?

**Question**

I measure Shubnikov–de Haas oscillations in the two-dimensional electron gas of a GaN transistor structure. I divide the amplitude by the thermal factor, plot its logarithm against $1/B$, and get what looks like a good straight line. I then convert the slope into a quantum lifetime $\tau_q$ and compare it with the transport lifetime from the mobility. The sheet density is known to vary by somewhat less than one per cent across the sample. Can I still read the slope as the microscopic lifetime, and does the straightness of the plot support that reading?

**Answer**

The slope gives $\tau_q$ if scattering is the sole source of field-dependent damping left in the amplitude. Density variations add another: different parts of the sample oscillate with different phases, so their average has a smaller amplitude than the local oscillation. To see how much this matters, start with a uniform sample.

**Uniform sample**

Take one parabolic subband with mass $m$, two spin states and, for now, no spin splitting. The Landau levels lie at $(j+\tfrac12)\hbar\omega_c$ with $\omega_c=eB/m$. If a state's probability decays as $e^{-t/\tau_q}$, its amplitude decays as $e^{-t/2\tau_q}$, and each level is a Lorentzian of half-width $\hbar/2\tau_q$. In units of $\hbar\omega_c$ the half-width is $\gamma=1/(2\omega_c\tau_q)$.

Let $g$ be the density of states divided by its zero-field value. Far above the lowest level it is periodic in $\varepsilon=E/\hbar\omega_c$ with period 1, so it is a Fourier series whose coefficients are the Fourier transform of one Lorentzian. Closing the contour around the pole at $i\gamma$,

$$\int_{-\infty}^{\infty}\frac{\gamma/\pi}{\varepsilon^2+\gamma^2}\,e^{2\pi i s\varepsilon}\,d\varepsilon
=2\pi i\,\frac{\gamma}{\pi}\,\frac{e^{-2\pi s\gamma}}{2i\gamma}=e^{-2\pi s\gamma}.$$

Hence, with $D=e^{-\pi/\omega_c\tau_q}$ and $\varphi=2\pi\varepsilon-\pi$,

$$g=1+2\sum_{s\ge1}D^s\cos s\varphi .$$

For $\omega_c\tau_{tr}\gg1$, with $\tau_{tr}$ the transport lifetime, electrons diffuse because scattering shifts the centres of their orbits, each time by at most a cyclotron diameter. The conductivity $\sigma_{xx}$ is proportional to the density of states times the scattering rate. That rate is itself proportional to the density of final states, so $\sigma_{xx}\propto g^2$. In the same regime $\rho_{xx}\simeq\sigma_{xx}/\sigma_{xy}^2$, and therefore $\rho_{xx}/\rho_0=g^2=1+4D\cos\varphi+\dots$ Collecting all products of harmonics that contribute to $\cos\varphi$ gives $4D/(1-D^2)$ in this model, so the usual factor 4 is the small-$D$ limit.

Thermal averaging weights energies with minus the derivative of the Fermi function. With $y=(E-E_F)/k_BT$ and $b=2\pi k_BT/\hbar\omega_c$, the cosine is multiplied by

$$I=\int_{-\infty}^{\infty}\frac{e^{iby}}{4\cosh^2(y/2)}\,dy .$$

Shifting $y$ by $2\pi i$ multiplies the integrand by $e^{-2\pi b}$. The enclosed double pole at $i\pi$ has residue $-ib\,e^{-\pi b}$. Thus $I(1-e^{-2\pi b})=2\pi b\,e^{-\pi b}$, or

$$I=\frac{\pi b}{\sinh\pi b}=\frac{X}{\sinh X}\equiv R_T,\qquad X=\frac{2\pi^2k_BT}{\hbar\omega_c}.$$

The relative amplitude is then $A=4R_T\,e^{-\pi m/(eB\tau_q)}$. With $x=1/B$, $\ln(A/4R_T)$ is a straight line through zero with slope $-\pi m/(e\tau_q)$.

**Density variations**

The oscillation phase depends on density. From $n=mE_F/(\pi\hbar^2)$,

$$\frac{E_F}{\hbar\omega_c}=\frac{\pi\hbar^2n}{m}\,\frac{m}{\hbar eB}=\frac{\pi\hbar n}{eB}=\frac{hn}{2eB},
\qquad \varphi=\frac{\pi hn}{eB}-\pi .$$

Write the local density as $n=\bar n+u\,\delta n$, where $u$ is Gaussian with zero mean and unit variance. The local phase is $\bar\varphi+Kxu$, with

$$K=\frac{\pi h\,\delta n}{e}.$$

Suppose that the measured resistivity is the area average of the local one, which is examined below. The density dependence of the prefactor is of relative order $\delta n/n$ and is dropped. With $s=Kx$,

$$\langle\cos(\bar\varphi+su)\rangle=\cos\bar\varphi\,\langle\cos su\rangle-\sin\bar\varphi\,\langle\sin su\rangle ,$$

and the last average vanishes because the distribution is even. Call the other one $C(s)$. Its derivative is $C'=-\langle u\sin su\rangle$. Since $u\,e^{-u^2/2}=-\,d(e^{-u^2/2})/du$, integration by parts gives $\langle u\sin su\rangle=s\langle\cos su\rangle$. So $C'=-sC$ with $C(0)=1$, and $C=e^{-s^2/2}$. Therefore

$$\ln\frac{A}{4R_T}=-\frac{\pi m}{e\tau_q}\,x-\frac12K^2x^2 .$$

The second term is dephasing between patches; no electron has been scattered more often. If the local slope is nevertheless called $-\pi m/(e\tau_{app})$, differentiation gives

$$\frac{\pi m}{e\tau_{app}}=\frac{\pi m}{e\tau_q}+K^2x
\quad\Longrightarrow\quad
\frac1{\tau_{app}}=\frac1{\tau_q}+\frac{\pi h^2\,\delta n^2}{e\,m\,B}.$$

The apparent lifetime is too short, and more so at low field, where a given density difference makes a larger phase difference. For $\delta n\to0$ the usual reading returns.

**Why the plot can still look straight**

Fit a line to equally spaced points between $x_1$ and $x_2$, with mean $\bar x$ and variance $V$. Put $x=\bar x+v$, so that $x^2=\bar x^2+2\bar xv+v^2$. The points are symmetric in $v$, so $v^2$ is uncorrelated with $v$, and the fit replaces it by its mean $V$. The best line for $x^2$ is

$$\bar x^2+2\bar x(x-\bar x)+V=2\bar x\,x-(\bar x^2-V).$$

Multiplying by $-K^2/2$ shows three things:

- the slope gains $-K^2\bar x=-\tfrac12K^2(x_1+x_2)$;
- the intercept of $\ln(A/R_T)$ rises from $\ln4$ to $\ln4+\tfrac12K^2(\bar x^2-V)$;
- the residual is $-\tfrac12K^2(v^2-V)$.

The slope error depends on where the window lies, the residual on how wide it is. A narrow window can therefore give a very straight line with a wrong slope.

**Numbers for a GaN channel**

Take $\bar n=8.0\times10^{12}$ cm$^{-2}$, $m=0.22\,m_e$, mobility $10^4$ cm$^2$/Vs, $T=1.5$ K, $\tau_q=0.150$ ps and fields from 5 to 10 T. Let $\delta n$ be 0.75% of $\bar n$, or $6.0\times10^{10}$ cm$^{-2}=6.0\times10^{14}$ m$^{-2}$. Then

$$K=\pi\,(4.136\times10^{-15}\ \text{T m}^2)(6.0\times10^{14}\ \text{m}^{-2})=7.80\ \text{T},
\qquad \frac{\pi m}{e\tau_q}=26.2\ \text{T}.$$

With $x_1=0.1$ and $x_2=0.2$ T$^{-1}$ the extra slope is $\tfrac12(7.80)^2(0.3)=9.1$ T in magnitude. The fitted slope should be $-35.3$ T, and the lifetime read from it $0.150\times26.2/35.3=0.111$ ps, 26% below the true value.

I also computed amplitudes at 21 fields from an explicit sum over Landau levels, averaged numerically over energy and density. Their fitted line gives 0.111 ps. The same procedure with $\delta n=0$ gives 0.150 ps, so the shift comes from the density spread. The fit with the spread has $R^2=0.9995$, and its largest residual is 0.047 in $\ln A$. With independent amplitude errors of 5% at each point, the curvature is only a little more than twice its standard error, so it can easily be missed. At 5 T the amplitude is 0.54% of $\rho_0$, against 1.8% without the spread, so 5% of it is a resistance change of less than 0.03%.

The wrong lifetime also changes the physical conclusion. The transport lifetime is 1.25 ps, so $\tau_{tr}/\tau_q$ is 8.3, but the plot suggests 11.3. That excess would be mistaken for a stronger dominance of small-angle scattering.

**What gives the effect away**

*Intercept.* For the 21 points $V=9.2\times10^{-4}$ T$^{-2}$, and the prefactor should extrapolate to

$$4\exp\left[\tfrac12(7.80)^2(0.0225-0.0009)\right]\simeq7.7$$

instead of 4. The computed amplitudes give 7.8. Forcing the line through 4 does not repair the reading: it gives 0.126 ps and leaves systematic residuals of up to 0.23 in $\ln A$, well above 5% errors.

*Field window.* The half of the plot above 6.67 T gives 0.116 ps, and the half below gives 0.107 ps. In the uniform model above, the two values would be nearly equal. With the 5% amplitude errors assumed earlier, the difference between the two slopes is only about twice its standard error, so this sign is weaker than the intercept.

*Quadratic fit.* Fitting $\ln(A/R_T)$ with a constant, a linear and a quadratic term returns $\tau_q=0.148$ ps and $\delta n=5.9\times10^{10}$ cm$^{-2}$. Both are slightly low because the averaged amplitude also contains the term $-\ln(1-D^2)$, which the fit function lacks. These values are for noise-free amplitudes; with 5% errors the lifetime from this fit is uncertain by about 15%.

None of these signs proves that the density varies. Suppose that each Lorentzian level is further broadened by a Gaussian of fixed standard deviation $\Gamma_G$ in energy. By the same average, the first harmonic acquires the factor

$$\exp\left[-\frac12\left(\frac{2\pi\Gamma_G}{\hbar\omega_c}\right)^2\right].$$

Since $\delta E_F=\pi\hbar^2\delta n/m$ gives $Kx=2\pi\,\delta E_F/\hbar\omega_c$, this is, to leading order in $D$, the same law with $\Gamma_G=\delta E_F$, here 0.65 meV. Measuring a smaller area can help to separate the two: if it spans less of the density variation, $K$ falls, while broadening present at every point remains.

The quadratic law also belongs to the Gaussian distribution. If the density is spread evenly over a total width $W$, the averaged cosine is multiplied by

$$\frac1W\int_{-W/2}^{W/2}\cos\left(\frac{\pi h x\,\nu}{e}\right)d\nu=\frac{\sin q}{q},\qquad q=\frac{\pi hW}{2eB}.$$

For small $q$ this is $1-q^2/6$, which matches a Gaussian of equal variance $W^2/12$. At $q=\pi$, that is $B=hW/2e$, the amplitude has a node, and no lifetime can be read from a slope near it.

**Is the area average justified?**

Current bends around density variations, and in a strong field the Hall resistivity makes it bend more. Let the Hall part of the resistivity tensor fluctuate by $b\,\epsilon$, where $\epsilon$ is the $90^\circ$ rotation, about a mean $\rho_0$ on the diagonal. A Fourier component of the current change must be divergence-free, so it points along the unit vector $\mathbf t$ perpendicular to its wavevector. The electric field must have no component along $\mathbf t$ at that wavevector. To first order, for mean current $\mathbf J_0$,

$$\delta\mathbf J=-\mathbf t\,\frac{b\;\mathbf t\cdot\epsilon\mathbf J_0}{\rho_0}.$$

The mean field gains $\langle b\,\epsilon\,\delta\mathbf J\rangle$. Because $\mathbf J_0\cdot\epsilon\mathbf t=-\mathbf t\cdot\epsilon\mathbf J_0$, its component along the current is positive. For isotropic variations the average of $(\mathbf t\cdot\epsilon\hat{\mathbf J}_0)^2$ is $\tfrac12$. With $b=-\mu B\rho_0\,(n-\bar n)/\bar n$ to first order, where $\mu$ is the mobility,

$$\frac{\Delta\rho_{xx}}{\rho_0}=\frac12\left(\mu B\,\frac{\delta n}{\bar n}\right)^2 .$$

At 10 T this Hall contribution is 0.28%, and it varies smoothly with field. A numerical solution of the current flow through a random density map, with the oscillation switched off, also gives 0.28%. With the oscillation restored in $\rho_{xx}$ but not in the Hall resistivity, its amplitude in the same map departs from the plain average by at most about 0.2% at 5, 7 and 10 T, which changes the slope by 0.01 T, against the 9.1 T at issue. These digits depend on the map: other random maps give up to 0.3% and 0.03 T.

This justification needs small $\mu B\,\delta n/\bar n$, many patches in the measured area, and patches larger than the cyclotron radius (93 nm at 5 T), so that a local resistivity makes sense.

**How close this is to a real device**

The density, mass and mobility are rough typical values for a good AlGaN/GaN channel at low temperature. The lifetime and the density spread are chosen, and the spread should be measured for the sample in hand. The slope error grows as $\delta n^2$. For this window and $\tau_q$, a spread of $3.2\times10^{10}$ cm$^{-2}$, or 0.4%, already raises the apparent rate by 10%.

One assumption that such a channel breaks is the absence of spin splitting. Zeeman splitting with $g=2$ multiplies the amplitude by $|\cos(\pi gm/2m_e)|=0.77$ at every field. It leaves the slope alone but lowers the expected uniform-sample intercept from 4 to 3.1, and the intercept test must allow for that. Rashba splitting does not scale with $B$. A rough coupling of $6\times10^{-13}$ eV m gives 0.85 meV at the Fermi level and, together with the Zeeman term, moves the apparent lifetime from 0.111 to 0.114 ps. That is a small part of the error here. It also moves the expected uniform-sample intercept from 3.1 to 2.9. At about three times this coupling, spin splitting alone would steepen the slope by 6 T and raise the intercept to about 8, imitating a density spread. The correction does not simply grow with stronger coupling or lower field: it vanishes and changes sign where the two sets of spin levels coincide, so it has to be computed for the sample and field window in hand.

Two other corrections are smaller. The first comes from holding the density fixed, so that the chemical potential oscillates. At zero temperature the harmonic series sums to $g=(1-D^2)/(1-2D\cos\varphi+D^2)$. The phase $\varphi_n$ set by the density obeys $d\varphi_n/d\varphi=g$, which integrates to $e^{i\varphi_n}=(e^{i\varphi}-D)/(1-De^{i\varphi})$. In terms of this phase $g=(1+2D\cos\varphi_n+D^2)/(1-D^2)$, so the first harmonic of $g^2$ is $4D(1+D^2)/(1-D^2)^2$ instead of $4D/(1-D^2)$. Without spin splitting that is a rise of about 1% at 10 T (0.9% at 1.5 K); with the $g=2$ Zeeman splitting it becomes a fall of about 0.1%. The value $-0.73\%$ in the output follows only the leading cosine and omits harmonic terms of the same order. The second correction is smaller still: letting $\tau_q$ vary in proportion to the local density changes it at 5 T by 0.1%. A single occupied subband is also an assumption. A triangular-well estimate with the mean confining field puts the second subband 169 meV above the first, but it ignores the flattening of the well by the electrons themselves. That flattening roughly halves the gap. A self-consistent Schrödinger–Poisson solution with local exchange and correlation gives about 80 meV with no background charge, which is below the single-subband Fermi energy of 87 meV and leaves about $3\times10^{11}$ cm$^{-2}$ in the second subband; a depletion charge of $5\times10^{11}$ cm$^{-2}$ raises the gap to about 99 meV and empties it. This density therefore lies at the threshold, and the data should be checked for a second oscillation frequency before this analysis is used. At 300 K the thermal factor is of order $10^{-40}$ even at 10 T, so a lifetime obtained this way describes the cold channel, not the transistor at its working temperature.

The remaining intermediate values are in the numerical output below.

## Numbers as computed

```
sheet density                         8.00e+12 cm^-2
density spread (standard deviation)   6.00e+10 cm^-2
relative density spread               0.75 %
effective mass                        0.22 m_e
mobility                              10000 cm^2/Vs
temperature                           1.5 K
field window                          5 to 10 T
Fermi energy                          87.1 meV
Fermi energy spread                   0.653 meV
inhomogeneity field K                 7.796 T
scattering slope pi m/(e tau_q)       26.20 T
B = 10 T: cyclotron energy           5.262 meV
B = 10 T: thermal factor             0.9619
B = 10 T: Dingle factor              0.07282
B = 10 T: inhomogeneity factor       0.7380
B = 10 T: amplitude, uniform         28.163 %
B = 10 T: amplitude, with spread     20.784 %
B = 5 T: cyclotron energy           2.631 meV
B = 5 T: thermal factor             0.8589
B = 5 T: Dingle factor              0.00530
B = 5 T: inhomogeneity factor       0.2966
B = 5 T: amplitude, uniform         1.821 %
B = 5 T: amplitude, with spread     0.540 %
true quantum lifetime                 0.1500 ps
Dingle lifetime, uniform control      0.1498 ps
Dingle lifetime, with spread          0.1111 ps
same, from formula                    0.1113 ps
fitted slope, with spread             -35.35 T
fitted intercept amplitude            7.76 (uniform: 4)
same, from formula                    7.71
R^2 of straight-line fit              0.99949
largest residual in ln amplitude      0.0472
field dividing the window             6.67 T
lifetime from high-field half         0.1160 ps
lifetime from low-field half          0.1067 ps
local lifetime at 7 T, simulated      0.1126 ps
local lifetime at 7 T, formula        0.1127 ps
quadratic fit: quantum lifetime       0.1483 ps
quadratic fit: density spread         5.912e+10 cm^-2
spread raising the rate by 10 %       3.22e+10 cm^-2
transport lifetime                    1.251 ps
transport/quantum ratio, true         8.34
transport/quantum ratio, apparent     11.25
current flow: background rise, 10 T   0.278 %
same, second-order formula            0.281 %
current flow: ln amplitude change at 5, 7, 10 T  0.0011, 0.0009, 0.0022
current flow: change of slope         -0.010 T
fixed density: amplitude change, 10 T -0.73 %
tau_q varying as n: change at 5 T     0.119 %
Zeeman factor (g = 2)                 0.771
Rashba splitting (rough coupling)     0.85 meV
Dingle lifetime with spin splitting   0.1143 ps
second subband above first            169 meV
cyclotron radius at 5 T               93 nm
thermal factor at 300 K, 10 T         1.5e-40
```
